# Why germanium–silicon avalanche detectors absorb in germanium but multiply in silicon: a numerical check

```python
# Result under test: an avalanche started by electrons, with mean gain M and
# constant ratio k = (hole ionisation coefficient)/(electron coefficient), has
# excess noise factor F = <N^2>/<N>^2 = k M + (1-k)(2 - 1/M), N = pairs per primary.
# Small k makes silicon a quieter multiplier than germanium, if electrons start
# the avalanche and the germanium absorber hardly ionises.
# Position is measured by the electron ionisation integral t, from 0 to a.
# Electrons move to larger t, holes to smaller t. No dead space is included.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar

rng = np.random.default_rng(12345)


def excess_noise(gain, k):
    return k * gain + (1 - k) * (2 - 1 / gain)


def electron_integral(gain, k):
    """Electron ionisation integral a giving this gain for electron injection."""
    return -np.log(k + (1 - k) / gain) / (1 - k)


def simulate_gains(a, k, start, n):
    """Follow every carrier of n avalanches started by a pair at t = start."""
    gains = np.ones(n)
    event = np.arange(n)
    pos = np.full(n, float(start))
    while event.size:
        by_electron = rng.poisson(np.maximum(a - pos, 0))
        by_hole = rng.poisson(k * pos)
        pe = np.repeat(pos, by_electron)
        pe = pe + (a - pe) * rng.random(pe.size)
        ph = np.repeat(pos, by_hole)
        ph = ph * rng.random(ph.size)
        event = np.concatenate([np.repeat(event, by_electron),
                                np.repeat(event, by_hole)])
        pos = np.concatenate([pe, ph])
        gains += np.bincount(event, minlength=n)
    return gains


def solve_moments(e_cell, h_cell):
    """Solve the integral equations for mean and mean square yield on cells.
    e_cell, h_cell: mean ionisations by one electron or hole crossing a cell."""
    n = e_cell.size
    kernel = (np.triu(np.ones((n, n)), 1) * e_cell
              + np.tril(np.ones((n, n)), -1) * h_cell
              + np.diag((e_cell + h_cell) / 2))
    system = np.eye(n) - kernel
    mean = np.linalg.solve(system, np.ones(n))
    square = np.linalg.solve(system, kernel @ mean**2) + mean**2
    gain_e = 1 + e_cell @ mean
    gain_h = 1 + h_cell @ mean
    noise_e = 1 + (e_cell @ square) / gain_e**2
    noise_h = 1 + (h_cell @ square) / gain_h**2
    return gain_e, noise_e, gain_h, noise_h, mean, square


def distributed(a, k):
    """Mean gain and excess noise for uniform generation in a uniform field."""
    r = np.exp(-(1 - k) * a)
    m0 = (1 - k) / (r - k)
    mean = m0 * (1 - r) / ((1 - k) * a)
    mean_m2 = m0**2 * (1 - r**2) / (2 * (1 - k) * a)
    square = (excess_noise(m0, k) - 2) * m0 * mean + 2 * mean_m2
    return mean, square / mean**2


def two_zone(g, k_ge, k_si, gain):
    """Electrons cross germanium (integral g), then silicon; total gain fixed.
    Returns the silicon integral needed and the excess noise factor."""
    c = k_ge - 1
    growth = np.exp(c * g)
    part_ge = (growth - 1) / c
    part_si = 1 - 1 / gain - part_ge
    r_si = 1 - (1 - k_si) * part_si / growth
    a_si = -np.log(r_si) / (1 - k_si)
    integral = gain**2 * ((growth**2 - 1) / (2 * c)
                          + growth**2 * (1 - r_si**2) / (2 * (1 - k_si)))
    return a_si, 2 - gain + 2 * integral / gain


def close(x, y, tol):
    return abs(x / y - 1) < tol


# Rough sizes of material properties, and round model parameters
k_si, k_ge = 0.1, 1.5
gap_si, gap_ge = 1.1, 0.8
gain = 10.0
wavelength = 1310e-9
photon_ev = const.h * const.c / wavelength / const.e
assert gap_ge < photon_ev < gap_si

# Monte Carlo: silicon started by electrons, germanium started by holes
a_si = electron_integral(gain, k_si)
a_ge = electron_integral(gain, 1 / k_ge) / k_ge
n_events = 200000
mc_si = simulate_gains(a_si, k_si, 0, n_events)
mc_ge = simulate_gains(a_ge, k_ge, a_ge, n_events)
F_si = excess_noise(gain, k_si)
F_ge = excess_noise(gain, 1 / k_ge)
mc_F_si = np.mean(mc_si**2) / np.mean(mc_si)**2
mc_F_ge = np.mean(mc_ge**2) / np.mean(mc_ge)**2
# Tolerances are several standard errors of these broad distributions
assert close(mc_si.mean(), gain, 0.02) and close(mc_F_si, F_si, 0.04)
assert close(mc_ge.mean(), gain, 0.04) and close(mc_F_ge, F_ge, 0.10)

# Shot noise: Poisson numbers of primaries collected in equal time windows
primaries = rng.poisson(20, 9000)
window = np.repeat(np.arange(9000), primaries)
charge = np.bincount(window, weights=mc_si[:window.size], minlength=9000)
shot_ratio = charge.var() / (20 * gain**2 * F_si)
assert close(shot_ratio, 1, 0.10)

# Non-uniform field: only the integral and the constant ratio should matter
u = (np.arange(600) + 0.5) / 600
bump = 6 * u * (1 - u) / 600
for a, k in ((a_si, k_si), (a_ge, k_ge)):
    ge_, fe_, gh_, fh_, _, _ = solve_moments(a * bump, k * a * bump)
    r = np.exp(-(1 - k) * a)
    assert close(ge_, (1 - k) / (r - k), 2e-3)
    assert close(gh_ / ge_, r, 2e-3)
    assert close(fe_, excess_noise(ge_, k), 2e-3)
    assert close(fh_, excess_noise(gh_, 1 / k), 2e-3)

# Light absorbed uniformly inside the multiplying layer, same mean gain
F_mixed = {}
for name, k in (("Si", k_si), ("Ge", k_ge)):
    breakdown = np.log(k) / (k - 1)
    a = brentq(lambda t: distributed(t, k)[0] - gain,
               0.01 * breakdown, 0.9999 * breakdown)
    F_mixed[name] = distributed(a, k)[1]
    cells = np.full(600, a / 600)
    _, _, _, _, mean, square = solve_moments(cells, k * cells)
    assert close(mean.mean(), gain, 2e-3)
    assert close(square.mean() / mean.mean()**2, F_mixed[name], 2e-3)
F_si_hole = excess_noise(gain, 1 / k_si)
F_ge_electron = excess_noise(gain, k_ge)
assert F_si < F_mixed["Si"] < F_si_hole
assert F_si < min(F_ge, F_mixed["Ge"], F_ge_electron)

# Residual ionisation in the germanium absorber, total gain held fixed
leak_rows = []
for g in (0.0, 0.02, 0.05, 0.1):
    need, F_leak = two_zone(g, k_ge, k_si, gain)
    _, F_no_holes = two_zone(g, 0.0, k_si, gain)
    leak_rows.append((g, need, F_leak, F_no_holes))
    for k_first, expected in ((k_ge, F_leak), (0.0, F_no_holes)):
        a_second = two_zone(g, k_first, k_si, gain)[0]
        first, second = np.full(200, g / 200), np.full(500, a_second / 500)
        got = solve_moments(np.concatenate([first, second]),
                            np.concatenate([k_first * first, k_si * second]))
        assert close(got[0], gain, 2e-3) and close(got[1], expected, 2e-3)
assert leak_rows[-1][2] > 1.5 * F_si
assert abs(leak_rows[-1][3] / F_si - 1) < 0.1

# Does the conclusion hold across these ranges of the rough ratios?
# Silicon layers thinner than a micrometre can have k of about 0.3 to 0.4,
# which lies outside this scan and narrows the margin.
si_scan = [excess_noise(gain, k) for k in np.linspace(0.02, 0.2, 10)]
ge_scan = [excess_noise(gain, 1 / k) for k in np.linspace(1.2, 2.0, 9)]
assert max(si_scan) < min(ge_scan)

# Idealised receiver with equal primary photocurrent in both cases.
# Avalanches are taken as instantaneous and k as unchanged. A real silicon layer
# thin enough for 10 GHz at these gains has a larger k and a sizeable dead space,
# so the signal-to-noise figures belong to this model, not to a real device.
power, efficiency, bandwidth = 1e-6, 0.8, 10e9
amp_density = 10e-12
S = amp_density**2
responsivity = efficiency * const.e * wavelength / (const.h * const.c)
current = responsivity * power


def snr(m, k):
    noise = 2 * const.e * current * excess_noise(m, k) + S / m**2
    return current**2 / (noise * bandwidth)


target = S / (const.e * current)
best = {}
for name, k in (("Si", k_si), ("Ge", 1 / k_ge)):
    m = brentq(lambda x: k * x**3 + (1 - k) * x - target, 1, 1000)
    direct = minimize_scalar(lambda x: -snr(x, k), bounds=(1, 200),
                             method="bounded", options={"xatol": 1e-7})
    assert close(direct.x, m, 1e-4)
    best[name] = (m, excess_noise(m, k), snr(m, k))
snr_unity = snr(1.0, k_si)
assert best["Si"][2] > best["Ge"][2] > snr_unity

print("Numbers without a unit are dimensionless")
print(f"Wavelength: {wavelength*1e9:.0f} nm")
print(f"Photon energy: {photon_ev:.3f} eV")
print(f"Rough gap, Si: {gap_si:.1f} eV; Ge direct: {gap_ge:.1f} eV")
print(f"Rough hole/electron ratio k, Si: {k_si:.1f}; Ge: {k_ge:.1f}")
print(f"Ge ratio for hole injection, 1/k: {1/k_ge:.3f}")
print(f"Common mean gain M: {gain:.0f}")
print(f"Electron integral a, Si, electron start: {a_si:.4f}")
print(f"Electron integral a, Ge, hole start: {a_ge:.4f}")
print(f"r = m(W)/m(0), Si: {k_si+(1-k_si)/gain:.3f}")
print(f"r with k -> 1/k, Ge hole start: {1/k_ge+(1-1/k_ge)/gain:.3f}")
print(f"F, Si: electron start {F_si:.2f}, hole start {F_si_hole:.2f}")
print(f"F, Si: uniform generation {F_mixed['Si']:.2f}")
print(f"F, Ge: hole start {F_ge:.2f}, electron start {F_ge_electron:.2f}")
print(f"F, Ge: uniform generation {F_mixed['Ge']:.2f}")
print(f"Monte Carlo avalanches per case: {n_events}")
print(f"Monte Carlo Si: M {mc_si.mean():.2f}, F {mc_F_si:.2f}")
print(f"Monte Carlo Ge, hole start: M {mc_ge.mean():.2f}, F {mc_F_ge:.2f}")
print(f"Shot noise, simulated/formula: {shot_ratio:.3f}")
for m in (5, 20, 50):
    print(f"F at M = {m}: Si electron start {excess_noise(m, k_si):.2f}, "
          f"Ge hole start {excess_noise(m, 1/k_ge):.2f}")
print(f"Scan at M = 10, Si k 0.02 to 0.2: F {min(si_scan):.2f}"
      f" to {max(si_scan):.2f}")
print(f"Scan at M = 10, Ge k 1.2 to 2.0, hole start: F {min(ge_scan):.2f}"
      f" to {max(ge_scan):.2f}")
print("Ge absorber ionising weakly, then Si; total M = 10:")
for g, need, f1, f2 in leak_rows:
    print(f"  Ge integral {g:.2f}: Si integral {need:.4f}, F {f1:.2f}, "
          f"F without Ge hole ionisation {f2:.2f}")
print(f"Optical power: {power*1e6:.0f} uW")
print(f"Quantum efficiency: {efficiency:.1f}")
print(f"Responsivity at unit gain: {responsivity:.3f} A/W")
print(f"Primary photocurrent I: {current*1e6:.3f} uA")
print(f"Bandwidth: {bandwidth/1e9:.0f} GHz")
print(f"Amplifier noise: {amp_density*1e12:.0f} pA/sqrt(Hz)")
print(f"S/(qI): {target:.1f}")
print(f"Signal-to-noise power ratio at M = 1: {snr_unity:.3f}")
for name in ("Si", "Ge"):
    m, f, ratio = best[name]
    print(f"{name} multiplication, best M: {m:.2f}, F: {f:.2f}, "
          f"signal-to-noise: {ratio:.1f}")
    print(f"  the same signal-to-noise: {10*np.log10(ratio):.1f} dB")
print(f"Signal-to-noise, Si over Ge: {best['Si'][2]/best['Ge'][2]:.2f}")
print("success")
```

It prints:

```
Numbers without a unit are dimensionless
Wavelength: 1310 nm
Photon energy: 0.946 eV
Rough gap, Si: 1.1 eV; Ge direct: 0.8 eV
Rough hole/electron ratio k, Si: 0.1; Ge: 1.5
Ge ratio for hole injection, 1/k: 0.667
Common mean gain M: 10
Electron integral a, Si, electron start: 1.8453
Electron integral a, Ge, hole start: 0.7133
r = m(W)/m(0), Si: 0.190
r with k -> 1/k, Ge hole start: 0.700
F, Si: electron start 2.71, hole start 82.90
F, Si: uniform generation 7.31
F, Ge: hole start 7.30, electron start 14.05
F, Ge: uniform generation 9.89
Monte Carlo avalanches per case: 200000
Monte Carlo Si: M 10.01, F 2.72
Monte Carlo Ge, hole start: M 9.99, F 7.39
Shot noise, simulated/formula: 1.010
F at M = 5: Si electron start 2.12, Ge hole start 3.93
F at M = 20: Si electron start 3.75, Ge hole start 13.98
F at M = 50: Si electron start 6.78, Ge hole start 33.99
Scan at M = 10, Si k 0.02 to 0.2: F 2.06 to 3.52
Scan at M = 10, Ge k 1.2 to 2.0, hole start: F 5.95 to 8.65
Ge absorber ionising weakly, then Si; total M = 10:
  Ge integral 0.00: Si integral 1.8453, F 2.71, F without Ge hole ionisation 2.71
  Ge integral 0.02: Si integral 1.7029, F 3.21, F without Ge hole ionisation 2.67
  Ge integral 0.05: Si integral 1.5208, F 3.95, F without Ge hole ionisation 2.62
  Ge integral 0.10: Si integral 1.2755, F 5.15, F without Ge hole ionisation 2.55
Optical power: 1 uW
Quantum efficiency: 0.8
Responsivity at unit gain: 0.845 A/W
Primary photocurrent I: 0.845 uA
Bandwidth: 10 GHz
Amplifier noise: 10 pA/sqrt(Hz)
S/(qI): 738.4
Signal-to-noise power ratio at M = 1: 0.713
Si multiplication, best M: 19.32, F: 3.69, signal-to-noise: 56.4
  the same signal-to-noise: 17.5 dB
Ge multiplication, best M: 10.33, F: 7.52, signal-to-noise: 24.0
  the same signal-to-noise: 13.8 dB
Signal-to-noise, Si over Ge: 2.35
success
```
